Why do Case's modes have the norm ν[λ² + (πcν/2)²], and why are half of them enough at a boundary?

I am modelling infrared transfer at one wavelength in a thick, semitransparent glass-ceramic. My model is a homogeneous, isothermal half-space with absorption coefficient κ, isotropic scattering coefficient σ and a non-reflecting surface, without polarisation. Let x be the depth multiplied by κ + σ, μ the direction cosine measured from the inward normal, and c = σ/(κ + σ), with 0 < c < 1. The azimuth-averaged intensity minus the Planck intensity B of the medium, ψ(x,μ), obeys

μ ∂ψ/∂x + ψ = (c/2) ρ(x),   ρ(x) = ∫₋₁¹ ψ(x,μ) dμ.   (1)

The separable solutions contain a principal value and a delta function. How can such objects have a norm? At the surface I know ψ for μ > 0 but not for μ < 0. Why do the decaying modes suffice to expand such data, and where does the weight μH(μ) come from? I would like two independent derivations, and the emissivity that follows.


Answer

The norm and the completeness both follow from one analytic function, Λ(z). The first route below solves a Riemann–Hilbert problem in the direction variable. The second solves an integral equation in depth by transforms and the Wiener–Hopf method.


The modes and the statement to be proved

Insert ψ = φ(ν,μ) exp(−x/ν) in (1) and scale φ so that ∫₋₁¹ φ dμ = 1. Then (ν − μ)φ = cν/2. For ν outside [−1,1] we may divide by ν − μ, and the scaling condition becomes Λ(ν) = 0, where

Λ(z) = 1 − (cz/2) ∫₋₁¹ dμ/(z − μ) = 1 − cz artanh(1/z) = 1 − c ∫₀¹ dμ/(1 − μ²/z²).   (2)

Λ is even and analytic off the cut [−1,1], with limits Λ(0) = 1 and Λ(∞) = 1 − c. Put w = 1/z². The last form shows that Im Λ and Im w have opposite signs, so a zero needs real w, which off the cut means w < 1. As w rises from −∞ through 0 to 1, Λ falls with negative slope from 1 through 1 − c to −∞. Hence Λ ≥ 1 − c on the imaginary z axis, and Λ has two zeros ±ν₀, both simple, with ν₀ > 1:

cν₀ artanh(1/ν₀) = 1,   φ(±ν₀,μ) = cν₀/[2(ν₀ ∓ μ)].   (3)

For −1 < ν < 1, division leaves a free multiple of δ(ν − μ), which the scaling condition fixes. With P denoting the principal value,

φ(ν,μ) = (cν/2) P 1/(ν − μ) + λ(ν) δ(ν − μ),   λ(ν) = 1 − cν artanh ν.   (4)

Superscripts ± denote limits from above and below the real axis. The Plemelj formula 1/(t ± i0) = P 1/t ∓ iπδ(t) gives

Λ⁺(ν) = λ + ib,   Λ⁻(ν) = λ − ib,   b(ν) = πcν/2.   (5)

Let the data f(μ) be Hölder continuous on their closed interval. Let continuum amplitudes A(ν) be bounded, and Hölder continuous for 0 < |ν| < 1.

Full range. On (−1,1), f has the unique expansion

f(μ) = a₊φ(ν₀,μ) + a₋φ(−ν₀,μ) + ∫₋₁¹ A(ν) φ(ν,μ) dν,   (6)

with

a± = ±(1/N₀) ∫₋₁¹ μ φ(±ν₀,μ) f dμ,   A(ν) = [1/N(ν)] ∫₋₁¹ μ φ(ν,μ) f dμ,   (7)

N(ν) = ν[λ² + (πcν/2)²],   N₀ = (cν₀²/2) Λ′(ν₀) = (cν₀/2)[cν₀²/(ν₀² − 1) − 1].   (8)

Half range. On (0,1), f has the unique expansion

f(μ) = a₀φ(ν₀,μ) + ∫₀¹ A(ν) φ(ν,μ) dν,   (9)

with

a₀ = ∫₀¹ μH(μ) φ(ν₀,μ) f dμ / [H(ν₀)N₀],   A(ν) = ∫₀¹ μH(μ) φ(ν,μ) f dμ / [H(ν)N(ν)].   (10)

Here H(z) is analytic for Re z > 0, continuous up to the imaginary axis, bounded and bounded away from zero there, and satisfies

H(z) H(−z) Λ(z) = 1,   H(0) = 1.   (11)

There is at most one such function. The ratio r of two of them obeys r(z) = 1/r(−z) on the imaginary axis, so it extends to a bounded entire function and equals 1 by Liouville's theorem. Each route constructs H in its own way.

Orthogonality follows from uniqueness. Take for f a discrete mode, or a smooth packet of continuum modes whose amplitude vanishes near 0 and ±1. Then (7) and (10) must return the amplitudes put in, which for the continuum is written

∫₋₁¹ μ φ(ν,μ) φ(ν′,μ) dμ = N(ν) δ(ν − ν′),

∫₀¹ μH(μ) φ(ν,μ) φ(ν′,μ) dμ = H(ν) N(ν) δ(ν − ν′)   for ν, ν′ > 0.

These formulas mean that the packet is integrated over ν′ first, so no distribution is squared. The discrete norms are ±N₀ on the full range and H(ν₀)N₀ on the half range, and the cross terms vanish.


Route 1: a Riemann–Hilbert problem in the direction variable

Step 1. Turn the expansion into a jump condition. Collect the amplitudes of (6) in

n(z) = (c/2) [ a₊ν₀/(ν₀ − z) + a₋ν₀/(ν₀ + z) + ∫₋₁¹ νA(ν) dν/(ν − z) ].   (12)

On the cut, n⁺ = p + ibA and n⁻ = p − ibA, where p(μ) is (12) at z = μ with the integral taken as a principal value. By (3) and (4), equation (6) reads f = p + λA. Multiplying out with (5) gives Λ⁺n⁺ − Λ⁻n⁻ = 2ib(p + λA), so (6) is equivalent to

Λ⁺n⁺ − Λ⁻n⁻ = iπcμ f(μ).   (13)

Step 2. Solve on the full range. The zeros of Λ cancel the poles of n. Thus Λn is analytic off the cut, vanishes at infinity and has the jump (13). The Cauchy integral

F(z) = (c/2) ∫₋₁¹ μ f(μ) dμ/(μ − z)

has the same properties. The difference Λn − F has no jump and grows at most like a power of a logarithm at 0 and ±1, so those singularities are removable. Liouville's theorem gives

n(z) = F(z)/Λ(z).   (14)

This proves uniqueness. Conversely, for given f the function F/Λ vanishes at infinity and is analytic apart from the cut and simple poles at ±ν₀. Cauchy's formula therefore puts it in the form (12), and it satisfies (13). This proves existence.

Step 3. Read off the amplitudes. On the cut F⁺ = q + ibf and F⁻ = q − ibf, where q(ν) is the principal value of F. Then

2ibA = F⁺/Λ⁺ − F⁻/Λ⁻ = 2ib(λf − q)/(λ² + b²).

By (4), ν(λf − q) = ∫₋₁¹ μφ(ν,μ) f dμ. Hence A is given by (7) with N = νΛ⁺Λ⁻ = ν(λ² + b²).

At z = ν₀ the residue of (12) is −cν₀a₊/2, and that of (14) is F(ν₀)/Λ′(ν₀). Since ν₀F(ν₀) = −∫₋₁¹ μφ(ν₀,μ) f dμ, this gives a₊ with N₀ = cν₀²Λ′(ν₀)/2. Differentiating (2) and using (3) yields the last form in (8). Because Λ′ is odd, the pole at −ν₀ has the norm −N₀.

Step 4. Factorise Λ. On the half range, (13) is known for 0 < μ < 1, while Λ is cut along all of [−1,1]. We need a multiplier that removes the left half of the cut. Let θ(μ) = arg Λ⁺(μ). Since b > 0 and λ runs from 1 to −∞, θ runs continuously from 0 at μ = 0 to π at μ = 1. Define

Γ(z) = (1/π) ∫₀¹ θ(μ) dμ/(μ − z),   X(z) = exp[Γ(z)]/(1 − z).

X is analytic and nonzero off [0,1], behaves as −1/z at infinity, and has X⁺/X⁻ = exp(2iθ) = Λ⁺/Λ⁻. Because θ(1) = π, the leading term of Γ near z = 1 is ln(z − 1), and the factor 1/(1 − z) compensates it. So X and 1/X grow more slowly than any inverse power of the distance to either end.

The even function Λ(z)/[(ν₀² − z²)X(z)X(−z)] then has no jump and no poles, and its singularities at 0 and ±1 are removable. It equals its value at infinity, 1 − c. Consequently

H(z) = 1/[√(1 − c) (ν₀ + z) X(−z)] = (1 + z) exp[−Γ(−z)]/[√(1 − c) (ν₀ + z)]   (15)

satisfies H(z)H(−z)Λ(z) = 1. It is positive at z = 0, so H(0) = 1. It is analytic and nonzero apart from the cut [−1,0] and a simple pole at −ν₀, and H(∞) = 1/√(1 − c).

Step 5. Solve on the half range. For the expansion (9), define n by (12) with a₊ = a₀, a₋ = 0 and A = 0 for ν < 0. Multiply (13) by H(μ), which has no jump on (0,1). The product HΛn = n(z)/H(−z) is analytic off [0,1], because 1/H(−z) vanishes at the pole ν₀. It tends to zero at infinity and has the jump iπcμHf. The argument of step 2 gives

n(z) = H(−z) F₁(z),   F₁(z) = (c/2) ∫₀¹ μH(μ) f(μ) dμ/(μ − z).   (16)

Conversely, for any admissible f this n vanishes at infinity and is analytic apart from the cut [0,1] and the pole at +ν₀. It thus contains no growing mode, which proves half-range completeness.

Finally, (16) can be written Hn = F₁/Λ. This is (14) with f replaced by Hf on (0,1) and by zero on (−1,0), and with n replaced by Hn. Step 3 then gives H(ν)A(ν) and H(ν₀)a₀, and the result is (10).


Route 2: transforms in depth and the Wiener–Hopf method

Step 1. Derive an equation for ρ. Without supposing any mode expansion, seek bounded solutions of two problems:

(i) an infinite medium in which (1) holds for x ≠ 0, with the jump ψ(0+,μ) − ψ(0−,μ) = f(μ);

(ii) the half-space x > 0, with ψ(0,μ) = f(μ) for μ > 0.

Integrating (1) along each ray and then over μ gives

ρ(x) = ∫ K(x − y) ρ(y) dy + S(x),   K(x) = (c/2) ∫₀¹ exp(−|x|/μ) dμ/μ.   (17)

The variable y covers the whole line in (i) and y > 0 in (ii). For x > 0 the source is S = ∫₀¹ f exp(−x/μ) dμ. For x < 0 in (i) it is S = −∫₋₁⁰ f exp(−x/μ) dμ.

K is positive and its integral is c < 1. The integral operator is therefore a contraction both on bounded and on integrable functions. Each problem has a unique bounded solution, and that solution is integrable.

Step 2. Transform problem (i). For imaginary s = 1/z define R(z) = ∫ ρ(x) exp(x/z) dx. By (2), the transform of K is 1 − Λ(z). The convolution theorem gives

R(z) = Q(z)/Λ(z),   Q(z) = z ∫₋₁¹ μ f(μ) dμ/(z − μ),   (18)

where Q is the transform of S. The inverse is ρ = (1/2πi) ∫ R exp(−sx) ds, taken upward along the imaginary s axis.

For x > 0, push the contour into Re s > 0. R vanishes as |s| → ∞, so Jordan's lemma removes the arcs. The contour wraps clockwise round the pole s = 1/ν₀ and the cut s ≥ 1. The upper side in s is the lower side in z, and ds = −dz/z², so

ρ(x) = a₊ exp(−x/ν₀) + ∫₀¹ A(ν) exp(−x/ν) dν,   (19)

a₊ = Q(ν₀)/[ν₀²Λ′(ν₀)],   A(ν) = (R⁻ − R⁺)/(2πiν²).

Now Q(ν₀) = (2/c) ∫₋₁¹ μφ(ν₀,μ) f dμ. On the cut Q⁺ = u − iπν²f and Q⁻ = u + iπν²f, with u(ν) the principal value of Q. With (5),

R⁻ − R⁺ = 2πiν [ cu/2 + νλf ]/(λ² + b²).

The bracket, written out, is the integral ∫₋₁¹ μφ(ν,μ) f dμ. So a₊ and A have the values (7), with the norms (8).

Step 3. Recover the angular shapes. For μ > 0 and x > 0,

ψ(x,μ) = ψ(0+,μ) exp(−x/μ) + [c/(2μ)] ∫₀ˣ ρ(y) exp[−(x − y)/μ] dy.

A term exp(−y/ν) in ρ contributes (cν/2)[exp(−x/ν) − exp(−x/μ)]/(ν − μ). For μ < 0 the ray comes from infinite depth, and the contribution is the same without the second exponential. Separating the exponentials by principal values,

ψ = a₊φ(ν₀,μ) exp(−x/ν₀) + P∫₀¹ (cν/2) A(ν) exp(−x/ν) dν/(ν − μ) + D(μ) exp(−x/μ),

where D collects the terms proportional to exp(−x/μ) and vanishes for μ < 0.

Integrate over μ. The first term gives a₊ exp(−x/ν₀), and the second gives ∫₀¹ (1 − λ)A exp(−x/ν) dν. The total must equal (19), so

∫₀¹ [D(ν) − λ(ν)A(ν)] exp(−x/ν) dν = 0   for all x > 0.

Uniqueness of the Laplace transform gives D = λA. This is the delta term of (4), so ψ is a superposition of the modes with positive ν.

Reflect x, μ and ν together. Since N is odd, ψ for x < 0 is minus the superposition of the modes with negative ν, with amplitudes (7). The jump ψ(0+,μ) − ψ(0−,μ) = f is then the expansion (6).

Step 4. Factorise on the imaginary axis. There Λ = 1 − c arctan(k)/k with s = ik. Its logarithm is real, even, smooth and of order 1/|k| at large |k|. For Re z > 0 define

ln H(z) = −(z/π) ∫₀^∞ ln[1 − c arctan(k)/k] dk/(1 + k²z²).   (20)

In the variable s this is the Schwarz integral for the half-plane. It is analytic and bounded, tends to zero as |s| → ∞, and has real part −½ ln Λ on the axis. There H(−z) is the complex conjugate of H(z), so (11) holds. Equation (11) then continues H to the left half-plane.

Step 5. Solve problem (ii). Set ρ = S = 0 for x < 0. Let g(x) equal the convolution in (17) for x < 0 and zero for x > 0, and let G be its transform. Then

ΛR + G = Q,

with the integral in Q now over (0,1). R is analytic for Re z < 0 and G for Re z > 0. Multiply by H(z) and split HQ = Q₁ + Q₂, with

Q₁(z) = z ∫₀¹ μ f(μ) H(μ) dμ/(z − μ),

Q₂(z) = z ∫₀¹ μ f(μ) [H(z) − H(μ)] dμ/(z − μ).

Q₁ is analytic for Re z < 0. Q₂ is analytic for Re z > 0, because the subtraction cancels the pole at z = μ. This subtraction is what brings in the weight μH(μ). On the imaginary axis,

R(z)/H(−z) − Q₁(z) = Q₂(z) − H(z)G(z).

The two sides are analytic in opposite half-planes and continuous on their common edge, so they form one entire function of s. It vanishes as |s| → ∞: R and G do so by the Riemann–Lebesgue lemma, and Q₁ and Q₂ through their factor z. By Liouville's theorem it is zero, and

R(z) = H(−z) Q₁(z) = Q₁(z)/[H(z)Λ(z)].   (21)

For Re z > 0, H is analytic and nonzero. The inversion of step 2 therefore applies with f replaced by Hf and each amplitude divided by H(ν) or H(ν₀), which is (10). Step 3, followed by x → 0+, gives (9).

Step 6. Prove uniqueness. Any expansion (6) or (9), with the factors exp(−x/ν) attached as above, gives a bounded ρ that solves (17). By step 1 this ρ is unique, and its Laplace representation (19) fixes the amplitudes.


The emissivity

The outgoing deviation ψ(0,−μ), for μ > 0, equals n(−μ) in route 1 and cR(−μ)/(2μ) in route 2. Equations (16) and (21) both give

ψ(0,−μ) = (c/2) H(μ) ∫₀¹ μ′H(μ′) f(μ′) dμ′/(μ + μ′).

Take f = 1. The function 1/H(−z) = H(z)Λ(z) has the same jump as F₁ and tends to √(1 − c) at infinity, so F₁ = 1/H(−z) − √(1 − c). Hence n(z) = 1 − √(1 − c) H(−z), whose residue and jump give

a₀ = ν₀√(1 − c)/[H(ν₀)N₀],   A(ν) = ν√(1 − c)/[H(ν)N(ν)].

Setting z = 0 in (12) gives the sum rule a₀ + ∫₀¹ A dν = (2/c)[1 − √(1 − c)].

With no incident radiation the boundary value is f = −B. The emerging intensity is B − Bn(−μ), so the directional emissivity is

ε(μ) = √(1 − c) H(μ).

For a model glass-ceramic with assumed coefficients σ = 0.9 mm⁻¹ and κ = 0.1 mm⁻¹, we have c = 0.90, ν₀ = 1.903 and N₀ = 0.2083. The slowest mode decays over ν₀/(κ + σ) = 1.90 mm. Formula (15) gives H(1) = 1.8501, and formula (20) gives H(1) = 1.8501, so the model's normal emissivity is 0.585. For f = 1 the discrete amplitude is a₀ = 1.331 and the continuum carries ∫₀¹ A dν = 0.189. Their sum is 1.519, and the sum rule gives 1.519.


What each route assumes

Both routes use plane geometry, isotropic scattering with a constant c strictly between 0 and 1, and Hölder-continuous data. The half-range problem prescribes the incoming intensity, which is where the non-reflecting surface enters. The emissivity also uses a uniform temperature. Both routes share the properties of Λ derived from (2), the Plemelj formula and Liouville's theorem.

Route 1 takes the distributions (4) as its starting point and restricts the amplitudes to a class in which the end-point singularities are removable. Its factorisation rests on the phase of Λ⁺ changing by π along (0,1), and on the pair of zeros ±ν₀. It makes no use of depth. It proves a theorem about functions of μ and so constructs a decaying solution, but it does not by itself exclude bounded solutions that are not superpositions of modes.

Route 2 assumes that the solution is bounded in depth, and uses c < 1 for the contraction and for the positivity of Λ on the imaginary axis. Its factorisation (20) and its solution R = H(−z)Q₁(z) need neither ν₀ nor the phase on the cut. Those properties of Λ enter when the inversion contour is moved. The delta term of the modes comes out as a result, and the contraction proves that the superposition of decaying modes is the unique bounded solution of the half-space problem.